\section*{Immersion tin on copper: a growing deposit, a lighter sample}

\section{What fixes the form of the answer}

A piece of clean copper hangs in a bath that contains tin(II) ions and a ligand that binds copper ions strongly. No external current flows. Tin plates onto the copper, and copper dissolves to supply the electrons. The claim to be examined is this: since the tin layer grows, the sample must gain mass.

Let $h$ be the mean tin thickness, meaning the volume of deposited tin divided by the area $A$, and let $v_{\rm Sn}$ be the volume per tin atom. The number of tin atoms per area is $h/v_{\rm Sn}$. If every tin atom arrives by the same exchange, twice as many exchanges change the mass by twice as much. The mass change $\Delta m$ of the sample is therefore proportional to $h/v_{\rm Sn}$, and the remaining factor must be a mass:
\begin{equation}
\frac{\Delta m}{A}=\frac{h}{v_{\rm Sn}}\,\delta m .
\label{form}
\end{equation}
Here $\delta m$ is the mass change of the sample per deposited tin atom. It depends on the atomic masses and on the charge of the departing copper ions. If that charge stays the same during plating, $\delta m$ does not depend on $h$, and the sign of $\Delta m$ is the sign of $\delta m$, whatever the thickness. Growth of the layer fixes the sign of $h$ and says nothing about the sign of $\delta m$.

The sample is everything solid that is weighed after rinsing and drying: copper, tin and any compound of the two. Charges are counted in units of the elementary charge. Until side reactions are considered, the exchange of tin for copper is the only reaction at the sample.

\section{The counter-example}

Let all the copper leave as copper(I). A tin(II) ion needs two electrons to become a metal atom, and each copper atom that leaves as copper(I) gives one. The exchange is
\begin{equation}
{\rm Sn}^{2+}+2\,{\rm Cu}\longrightarrow {\rm Sn}+2\,{\rm Cu}^{+}.
\label{exchange}
\end{equation}
The sample gains one tin atom and loses two copper atoms. With $m_{\rm Sn}=118.710$~u and $m_{\rm Cu}=63.546$~u,
\begin{equation}
\delta m=m_{\rm Sn}-2m_{\rm Cu}
=118.710-127.092=-8.382\ {\rm u}.
\end{equation}
The electrons carry no net mass out of the sample, because those left by the copper are taken up by the tin.

Take a mean tin thickness of 1000~nm. Metallic tin has a tetragonal cell with four atoms. For this example the lattice lengths are set to 0.583~nm and 0.318~nm; the later digits of the results follow from this choice, not from a measurement. They give
\begin{equation}
v_{\rm Sn}=\frac{(0.583)^2(0.318)}{4}=0.02702\ {\rm nm^3},
\end{equation}
and hence a density $m_{\rm Sn}/v_{\rm Sn}=7.295\ {\rm g/cm^3}$. A layer of 1000~nm, which is $10^{-4}$~cm, contains
\begin{equation}
7.295\times10^{-4}\ {\rm g/cm^2}=729.5\ {\rm \mu g/cm^2}
\end{equation}
of tin. The copper lost is larger by the ratio of the exchanged masses:
\begin{equation}
729.5\times\frac{127.092}{118.710}=781.0\ {\rm \mu g/cm^2}.
\end{equation}
The net change is $729.5-781.0=-51.5\ {\rm \mu g/cm^2}$. A coupon with a total exposed area of 25~cm$^2$ becomes 1.29~mg lighter while it acquires a micrometre of tin.

The sample nevertheless becomes thicker if no voids form and the two metals stay separate. Copper has a cubic cell with four atoms; a lattice length set to 0.361~nm gives $v_{\rm Cu}=0.01176\ {\rm nm^3}$. Two copper atoms leave per tin atom, so the copper surface recedes by
\begin{equation}
h_{\rm Cu}=h\,\frac{2v_{\rm Cu}}{v_{\rm Sn}}=870.5\ {\rm nm}.
\end{equation}
The outer surface moves outward by $1000-870.5=129.5$~nm. One tin atom takes up more room than two copper atoms but weighs less than they do. Thickness and mass therefore change in opposite directions.

\section{The general statement and its proof}

The counter-example depends on the charge of the departing copper. Let a share $x$ of the copper atoms leave as copper(II) and the share $1-x$ as copper(I), with $0\le x\le1$. The general statement is
\begin{equation}
\frac{\Delta m}{A}=\frac{h}{v_{\rm Sn}}
\left(m_{\rm Sn}-\frac{2m_{\rm Cu}}{1+x}\right).
\label{general}
\end{equation}
For $h>0$ the sample loses mass if and only if
\begin{equation}
x<x^*,\qquad x^*=\frac{2m_{\rm Cu}}{m_{\rm Sn}}-1 .
\label{threshold}
\end{equation}

For the proof, let $N_{\rm Sn}$ tin atoms be deposited and let $N_1$ and $N_2$ copper atoms leave as copper(I) and copper(II). The metal cannot store a macroscopic charge, so the electrons released equal the electrons consumed:
\begin{equation}
N_1+2N_2=2N_{\rm Sn}.
\label{charge}
\end{equation}
Write $N=N_1+N_2$ for all the copper lost. By definition $N_2=xN$ and $N_1=(1-x)N$. Then
\begin{align}
2N_{\rm Sn}&=(1-x)N+2xN=(1+x)N,\\
N&=\frac{2N_{\rm Sn}}{1+x}.
\end{align}
The mass change is the tin gained minus the copper lost,
\begin{equation}
\Delta m=N_{\rm Sn}m_{\rm Sn}-Nm_{\rm Cu}
=N_{\rm Sn}\left(m_{\rm Sn}-\frac{2m_{\rm Cu}}{1+x}\right).
\end{equation}
Division by $A$, with $N_{\rm Sn}/A=h/v_{\rm Sn}$, gives Eq.~\eqref{general}. The bracket is negative when $(1+x)m_{\rm Sn}<2m_{\rm Cu}$, since $1+x$ is positive, and this is Eq.~\eqref{threshold}. The proof uses totals, so $x$ may vary during plating; its average over all the departed copper is what counts.

The limits show what decides the sign. At $x=0$ the loss is 8.382~u per tin atom. At $x=1$ one copper atom leaves per tin atom, and the sample gains $118.710-63.546=55.164$~u. The same 1000~nm of tin then adds $339.0\ {\rm \mu g/cm^2}$. What matters is the mass per electron exchanged: 59.355~u for tin(II), 63.546~u for copper(I) and 31.773~u for copper(II). Tin is the heavier atom, but it lies below copper(I) on this scale.

The two relevant values are close, so the loss is sensitive to $x$. The threshold is
\begin{equation}
x^*=\frac{127.092}{118.710}-1=0.0706,
\end{equation}
or 7.06\%. At $x=0.03$ the bracket is $-4.68$~u, and the loss for 1000~nm of tin falls from about 52 to about $29\ {\rm \mu g/cm^2}$.

An atom-by-atom simulation tests this bookkeeping. It removes 100\,000 copper atoms, draws the charge of each at random, and deposits a tin atom whenever two electrons are available. For $x=0$, 0.03 and 0.12 the mass changes per tin atom are $-8.382$, $-4.771$ and $+5.125$~u. Equation~\eqref{general} gives $-8.382$, $-4.680$ and $+5.235$~u. The differences of about 0.1~u in the last two cases are of the size expected from the random draw: the mean charge of $N$ atoms scatters by $\sqrt{x(1-x)/N}$, which corresponds to 0.06~u and 0.10~u.

\section{Can the layer be continuous?}

The mass balance contains only the mean thickness. It holds equally for a closed film and for separate islands, so a mass loss does not prove continuity. Continuity is a separate question, with two parts: whether the tin covers the surface, and how copper leaves once it does.

For coverage, consider a simple illustration. Divide the surface into $n$ equal columns and let each tin atom land in a random column, independently of the others. One atom misses a given column with probability $1-1/n$. After $kn$ atoms, that is $k$ per column on average, the bare fraction expected for large $n$ is
\begin{equation}
\left(1-\frac1n\right)^{kn}\longrightarrow e^{-k}.
\end{equation}
In the simulation with $x=0$ and 2500 columns, the bare fraction at $k=2$ was 0.1328, against $e^{-2}=0.1353$. At the end, with 20 tin atoms per column on average, the column with the least tin held 8 atoms. The surface was closed, and the sample had lost 8.382~u for each tin atom. This shows that closure and mass loss are compatible. It does not predict when a real film closes, because real tin atoms need not land independently: they may, for instance, attach preferentially where tin already exists.

Once the film is closed, a perfectly blocking layer would stop the exchange. The mass already lost would remain lost, but the tin would grow no further. Continued growth needs a path for copper through the film: grain boundaries, diffusion within the grains, or fine pores if the closure is not perfect.

Diffusion gives a model in which a layer grows without any hole. Let $c$ be the number of dissolved copper atoms per tin atom at the inner face of the tin, with $c\ll1$, and let copper be removed at once at the outer face. Let $D$ be the diffusion coefficient of copper in tin. For a nearly steady, linear profile, the flux of copper atoms is
\begin{equation}
J=\frac{Dc}{v_{\rm Sn}h}.
\end{equation}
Each copper atom leaves as copper(I), so two are needed per tin atom, and tin arrives at the rate $J/2$ per area. The thickness obeys
\begin{equation}
\frac{dh}{dt}=\frac{v_{\rm Sn}J}{2}=\frac{Dc}{2h}.
\end{equation}
Multiplying by $2h$ gives $d(h^2)/dt=Dc$, and with an initial thickness $h_0$
\begin{equation}
h^2=h_0^2+Dct .
\label{parabolic}
\end{equation}
Growth slows as the film thickens but does not stop at closure. The tin is assumed to follow the receding copper without leaving voids.

The linear profile is an approximation, because the outer face moves. Let $u$ be the local copper fraction and $s$ the distance from the inner face divided by $h$. At fixed $s$ the diffusion equation becomes
\begin{equation}
\frac{\partial u}{\partial t}=\frac{D}{h^2}\frac{\partial^2u}{\partial s^2}
+\frac{s}{h}\frac{dh}{dt}\frac{\partial u}{\partial s}.
\end{equation}
A profile that keeps its shape has a vanishing left side. Inserting $h\,dh/dt\approx Dc/2$ gives $u''=-(cs/2)u'$, so $u'\propto e^{-cs^2/4}$. The slope at the outer face, relative to the mean slope, is
\begin{equation}
\frac{e^{-c/4}}{\int_0^1e^{-cs^2/4}\,ds}
\approx\frac{1-c/4}{1-c/12}\approx1-\frac c6 .
\end{equation}
A numerical solution of the moving-boundary problem with $c=0.02$, run until Eq.~\eqref{parabolic} predicts a doubling of $h^2$, gave 0.9967 times the predicted increase. The estimate $1-c/6$ is also 0.9967.

To grow 1000~nm in 600~s from a negligible initial thickness, diffusion alone would need
\begin{equation}
Dc=\frac{(10^{-4}\ {\rm cm})^2}{600\ {\rm s}}
=1.7\times10^{-11}\ {\rm cm^2/s}.
\end{equation}
This is a requirement, not a value for real tin. If the grains cannot supply it, pores or grain boundaries must carry the rest. The mass balance is the same for every path.

\section{Why copper can leave as copper(I)}

Copper is the nobler metal in a simple salt solution, so Eq.~\eqref{exchange} needs help from the bath. The size of this help follows from the free energy.

Let $a_1$, $a_2$ and $a_s$ be the activities of free copper(I), copper(II) and tin(II) ions, treated as ideal concentrations relative to 1~mol/L. Let $E_1$, $E_2$ and $E_s$ be the standard electrode energies per electron of copper(I)/copper, copper(II)/copper and tin(II)/tin. Making an ion of charge $z$ from the metal costs $zE$, measured from a common reference for the electrons. With the temperature $T$ expressed as an energy, the free energy is, per unit volume and in units of the standard concentration,
\begin{align}
G={}&a_1[E_1+T(\ln a_1-1)]+a_2[2E_2+T(\ln a_2-1)]\nonumber\\
&+a_s[2E_s+T(\ln a_s-1)].
\end{align}
The pure metals are the zero of energy. The charge balance fixes $a_1+2a_2+2a_s$, so $\partial a_s/\partial a_1=-1/2$ and $\partial a_s/\partial a_2=-1$. Since the derivative of $a(\ln a-1)$ is $\ln a$, the conditions for a minimum are
\begin{align}
0&=E_1+T\ln a_1-\tfrac12(2E_s+T\ln a_s),\\
0&=2E_2+T\ln a_2-(2E_s+T\ln a_s).
\end{align}
Solving for the activities gives
\begin{align}
a_1&=\sqrt{a_s}\,e^{-(E_1-E_s)/T},\label{a1}\\
a_2&=a_s\,e^{-2(E_2-E_s)/T}.\label{a2}
\end{align}
This is a minimum because each function $a\ln a$ is convex and the constraint is linear.

Take the rough values $E_1=0.52$~eV, $E_2=0.34$~eV and $E_s=-0.14$~eV, with $a_s=0.1$ and a temperature of 343~K. The electrode energies are room-temperature values. Correcting them to 343~K with standard entropies would roughly double $a_1$ and lower the ratio $a_2/a_1$ about fivefold, so the results are estimates of magnitude. Equations~\eqref{a1} and \eqref{a2} give $a_1\approx6\times10^{-11}$ and $a_2\approx8\times10^{-16}$. Their ratio is $a_2/a_1\approx1.2\times10^{-5}$: in contact with tin, the free copper ions are overwhelmingly copper(I).

Both activities are tiny, and the exchange in Eq.~\eqref{exchange} deposits pure tin only while free copper(I) stays below its equilibrium value. A ligand such as thiourea achieves this by binding copper(I). For a chosen total of 0.01~mol/L dissolved copper(I), the total must exceed the free part by a factor of at least
\begin{equation}
\frac{0.01}{6.35\times10^{-11}}\approx1.6\times10^8 .
\end{equation}
The logarithm of this factor times $T$ is 0.56~eV, the amount by which binding must lower the energy of copper(I).

The ligand also influences $x$. Suppose that it raises the ratio of total copper(II) to total copper(I) by a factor $P$ over the free-ion ratio, and that the departing copper has this equilibrium composition. Then $x/(1-x)=P\,a_2/a_1$. The mass change reverses at $x=x^*$, where $x^*/(1-x^*)=0.076$, so
\begin{equation}
P=\frac{0.076}{1.24\times10^{-5}}\approx6\times10^3 .
\end{equation}
With the temperature correction mentioned above, this threshold would be about $3\times10^4$. With the tin(II) activity held at 0.1, a ligand whose preference for copper(II) exceeds the threshold would turn the loss into a gain. If tin(II) is used up, $a_2/a_1$ falls and the required preference rises. A ligand that prefers copper(I) has $P<1$ and keeps the equilibrium share far below the threshold. These are equilibrium statements; reaction rates could give a different share.

\section{Weighing a real sample}

If a weight change is converted to thickness as though nothing had dissolved, the result for $x=0$ is
\begin{equation}
h_{\rm false}=\frac{\Delta m/A}{m_{\rm Sn}/v_{\rm Sn}}
=h\left(1-\frac{2m_{\rm Cu}}{m_{\rm Sn}}\right)=-x^*h .
\end{equation}
For the 1000~nm layer this is $-70.6$~nm. The negative value does not mean that tin is missing; it means that the conversion left out the copper. A sound measurement determines the tin itself, for instance by dissolving the whole deposit, including any compound with copper, and analysing the solution for tin. Weighing before and after stripping is enough only if no such compound has formed and the stripping solution leaves the copper untouched.

The example lies in the rough regime of thiourea immersion tin on circuit-board copper: about a micrometre of tin, a bath near 70~$^\circ$C and a time of minutes. One assumption that can fail there is the absence of dissolved oxygen. For an unstirred bath in contact with air, take roughly $10^{-7}\ {\rm mol/cm^3}$ of oxygen, a diffusion coefficient of $5\times10^{-5}\ {\rm cm^2/s}$ and a still liquid layer of 0.01~cm. The oxygen flux is the concentration times the diffusion coefficient, divided by the layer thickness: $5\times10^{-10}\ {\rm mol/(cm^2\,s)}$. Each oxygen molecule accepts four electrons and can remove four copper atoms as copper(I). If all of it does so for 600~s, the extra loss is roughly $80\ {\rm \mu g/cm^2}$, comparable with the net loss from displacement. The total change would then be roughly $-130\ {\rm \mu g/cm^2}$. The figure of $-51.5\ {\rm \mu g/cm^2}$ therefore belongs to a bath without oxygen and without other side reactions. In a strongly acid bath, for instance, hydrogen ions can also take up electrons; if they took 1\% as many as the tin, the extra loss of copper as copper(I) would be about $8\ {\rm \mu g/cm^2}$. A weight loss alone cannot identify the displacement reaction.

Two other corrections, an oxide skin and trapped liquid, are smaller for this thickness. A tin(IV) oxide skin of 3~nm, with a rough density of 7~g/cm$^3$, holds $0.45\ {\rm \mu g/cm^2}$ of oxygen, about 1\% of the loss. The skin has a fixed thickness while the loss grows with $h$, so it matters for very thin deposits: it would cancel the loss at a mean tin thickness of about 9~nm. Liquid left in pores that fill 1\% of the layer would add $1.0\ {\rm \mu g/cm^2}$, about 2\% of the loss.

Copper and tin also react with each other in the solid. A layer of Cu$_6$Sn$_5$ 200~nm thick, with a rough density of 8.3~g/cm$^3$, uses up about 140~nm of the free tin. If it forms after plating, it leaves the mass unchanged, because its atoms were already in the sample. Free tin thickness, total tin and sample mass are thus three different quantities. For this example, the numerical output below lists the free tin consumed, the total tin gained and the change of the sample mass.

\section*{Calculated quantities}
\begin{verbatim}
atomic mass of tin: 118.710 u
atomic mass of copper: 63.546 u
tin lattice length a, rough: 0.583 nm
tin lattice length c, rough: 0.318 nm
copper lattice length, rough: 0.361 nm
volume per tin atom: 0.02702 nm^3
volume per copper atom: 0.01176 nm^3
mass change per tin, copper(I): -8.382 u
mass change per tin, copper(II): 55.164 u
critical copper(II) share: 7.06 %
simulated mass per tin at copper(II) share 0.00: -8.382 u
simulated mass per tin at copper(II) share 0.03: -4.771 u
simulated mass per tin at copper(II) share 0.12: 5.125 u
simulated bare fraction at 2 tin per column: 0.1328 (1)
random-landing bare fraction: 0.1353 (1)
final smallest simulated tin count: 8 atoms
mean tin thickness: 1000 nm
tin density from lattice: 7.295 g/cm^3
tin gained: 729.5 ug/cm^2
copper lost as copper(I): 781.0 ug/cm^2
net mass change, copper(I): -51.5 ug/cm^2
net mass change, copper(II): 339.0 ug/cm^2
coupon total exposed area: 25 cm^2
coupon mass change: -1.29 mg
copper recession: 870.5 nm
void-free sample thickness rise: 129.5 nm
false tin thickness from net weight: -70.6 nm
plating time: 600 s
diffusion growth, numerical/simple law: 0.9967 (1)
required copper D times fraction: 1.667e-11 cm^2/s
temperature: 343 K
copper(I)/copper electrode energy, rough: 0.52 eV
copper(II)/copper electrode energy, rough: 0.34 eV
tin(II)/tin electrode energy, rough: -0.14 eV
tin(II) activity: 0.1 (1)
equilibrium free copper(I) activity: 6.35e-11 (1)
equilibrium free copper(II) activity: 7.84e-16 (1)
free copper(II)/copper(I): 1.24e-05 (1)
ligand preference for copper(II) at mass reversal: 6.15e+03 (1)
chosen total dissolved copper(I): 0.01 mol/L
total/free copper(I) needed at equilibrium: 1.58e+08 (1)
corresponding ligand energy shift: 0.558 eV
tin(IV) oxide thickness, rough: 3 nm
tin(IV) oxide density, rough: 7 g/cm^3
oxygen mass gained in oxide: 0.45 ug/cm^2
tin thickness where oxide cancels loss: 8.7 nm
liquid-filled pore share: 1 %
trapped liquid mass: 1.00 ug/cm^2
Cu6Sn5 layer thickness, rough: 200 nm
Cu6Sn5 density, rough: 8.3 g/cm^3
free tin thickness consumed: 138.5 nm
dissolved oxygen, rough: 1.0e-07 mol/cm^3
oxygen diffusion coefficient, rough: 5.0e-05 cm^2/s
still liquid layer, rough: 0.01 cm
oxygen-limited extra copper loss: 76.3 ug/cm^2
\end{verbatim}
